**Midgap state at the end of a dimerized chain**

A semi-infinite chain with equal site energies that ends on its weaker bond v, with stronger bond w, has one midgap state, whose first-site weight is Z = 1 − v²/w². The program asserts this weight against diagonalization of long finite chains for four bond ratios, and against the pole of the end-site Green function found by a direct linear solve. It also asserts that the weight vanishes when the two bonds are exchanged, and that the bands hold the remaining v²/w². Further assertions cover the level width ZΓ0 caused by a metal contact of bare width Γ0, the mixing of the two end states in a 20-cell chain, and the first-order shifts from second-neighbour hopping and an end-site energy. For v = 2.15 eV and w = 2.85 eV the output gives Z = 0.431 and a density decay length of 0.436 nm. A nine-site many-electron calculation with on-site repulsion U = 4 eV raises the first-site spin density from 0.458 to 0.643, so the one-electron weight is not a prediction of the spin density in a real polymer.

## Program and output

```python
"""
Result under test: a semi-infinite chain with alternating bonds v, w, v, w, ...
and equal site energies (zero), ending on the weaker bond v < w, has one
midgap state, at E = 0, with first-site weight Z = 1 - v^2/w^2.
Symbols: v = first bond, w = second bond (eV); r = -v/w;
g = Green function of the first site; eta = imaginary energy (eV);
t2 = second-neighbour hopping; U = on-site repulsion (eV).
Long chains with an odd number of sites stand for the semi-infinite chain:
their far end stops on the bond w and holds no midgap state when v < w.
"""
from itertools import combinations
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad
from scipy.sparse.linalg import eigsh


def chain(first_bond, second_bond, sites):
    bonds = np.where(np.arange(sites - 1) % 2 == 0, first_bond, second_bond)
    return np.diag(bonds, 1) + np.diag(bonds, -1)


def end_state(hamiltonian):
    """Energy and vector of the eigenstate heaviest on the first site."""
    energies, vectors = np.linalg.eigh(hamiltonian)
    k = np.argmax(vectors[0] ** 2)
    return energies[k], vectors[:, k]


def weight_formula(first_bond, second_bond):
    return 1 - first_bond**2 / second_bond**2


def green_formula(eta, first_bond, second_bond):
    p = second_bond**2 - first_bond**2 - eta**2
    root = np.sqrt(p**2 + 4 * eta**2 * second_bond**2)
    return -1j * (p + root) / (2 * eta * second_bond**2)


def green_direct(eta, first_bond, second_bond, sites=401):
    source = np.zeros(sites, dtype=complex)
    source[0] = 1
    matrix = 1j * eta * np.eye(sites) - chain(first_bond, second_bond, sites)
    return np.linalg.solve(matrix, source)[0]


v, w, cell_nm = 2.15, 2.85, 0.246
sites = 401
r = -v / w
Z = weight_formula(v, w)
H = chain(v, w, sites)

# First-site weight from diagonalization, for several bond ratios
for ratio in (0.2, 0.5, v / w, 0.9):
    e_test, psi_test = end_state(chain(ratio, 1.0, sites))
    assert abs(e_test) < 1e-10
    assert abs(psi_test[0] ** 2 - weight_formula(ratio, 1.0)) < 1e-9

# Shape of the state, and number of levels in the gap
levels = np.linalg.eigvalsh(H)
in_gap = int(np.sum(np.abs(levels) < 0.999 * (w - v)))
assert in_gap == 1
lowest_band_level = np.min(levels[levels > 0.1])
assert abs(lowest_band_level / (w - v) - 1) < 0.01
energy, psi = end_state(H)
assert np.max(np.abs(psi[1::2])) < 1e-9
assert np.allclose(psi[2:20:2] / psi[0:18:2], r, atol=1e-8)
decay_nm = cell_nm / (2 * np.log(w / v))
positions = cell_nm * np.arange(len(psi[0::2]))
mean_depth = np.sum(positions * psi[0::2] ** 2)
assert abs(mean_depth - cell_nm / (np.exp(cell_nm / decay_nm) - 1)) < 1e-8

# Opposite termination: an even chain with strong end bonds has no gap level
strong_end_levels = np.linalg.eigvalsh(chain(w, v, 400))
strong_end_count = int(np.sum(np.abs(strong_end_levels) < 0.999 * (w - v)))
assert strong_end_count == 0

# End-site Green function against a direct linear solve, both terminations
for eta in (0.2, 0.7, 3.0):
    for pair in ((v, w), (w, v)):
        assert abs(green_direct(eta, *pair) - green_formula(eta, *pair)) < 1e-9
eta_small = 1e-4
pole_weak = (1j * eta_small * green_direct(eta_small, v, w)).real
pole_strong = (1j * eta_small * green_direct(eta_small, w, v)).real
assert abs(pole_weak - Z) < 1e-6
assert abs(pole_strong) < 1e-6


# Band part of the end-site density of states
def band_density(e):
    product = (v**2 - (e - w) ** 2) * ((e + w) ** 2 - v**2)
    return np.sqrt(max(product, 0.0)) / (2 * np.pi * e * w**2)


band_weight = 2 * quad(band_density, w - v, w + v, limit=200)[0]
second_moment = 2 * quad(lambda e: e**2 * band_density(e), w - v, w + v,
                         limit=200)[0]
assert abs(band_weight + psi[0] ** 2 - 1) < 1e-6
assert abs(band_weight - v**2 / w**2) < 1e-6
assert abs(second_moment - (H @ H)[0, 0]) < 1e-5

# Wide-band metal on the first site: complex level of the open chain
bare_width = 0.10
H_open = H.astype(complex)
H_open[0, 0] = -0.5j * bare_width
open_levels = np.linalg.eigvals(H_open)
contact_width = -2 * open_levels[np.argmin(np.abs(open_levels))].imag
assert abs(contact_width / (Z * bare_width) - 1) < 0.01

# Finite chain: mixing of the two end states
cells = 20
short_e, short_v = np.linalg.eigh(chain(v, w, 2 * cells))
pair_energy = short_e[cells]
pair_weight = short_v[0, cells] ** 2
pair_formula = v * (1 - r**2) * abs(r) ** (cells - 1)
assert abs(pair_energy / pair_formula - 1) < 0.01
assert abs(pair_weight / (Z / 2) - 1) < 0.01


# Neglected one-electron effects
def with_second_neighbours(t2):
    hop = np.full(sites - 2, t2)
    return H + np.diag(hop, 2) + np.diag(hop, -2)


def with_end_energy(shift):
    result = H.copy()
    result[0, 0] = shift
    return result


small = 0.01
assert abs(end_state(with_second_neighbours(small))[0]
           / (-2 * small * v / w) - 1) < 0.01
assert abs(end_state(with_end_energy(small))[0] / (Z * small) - 1) < 0.01
t2, end_shift, bond_factor = 0.10, 0.20, 0.90
t2_energy, t2_state = end_state(with_second_neighbours(t2))
shift_energy, shift_state = end_state(with_end_energy(end_shift))
H_bond = H.copy()
H_bond[0, 1] = H_bond[1, 0] = bond_factor * v
bond_energy, bond_state = end_state(H_bond)
assert abs(bond_energy) < 1e-10
temperature = 300.0
thermal = constants.k * temperature / constants.e

# Repulsion: first-order cost of double occupation of the end state
U = 4.0
double_cost = U * np.sum(psi**4)
assert abs(double_cost - U * (1 - r**2) / (1 + r**2)) < 1e-8


# Full many-electron diagonalization of a short odd chain at half filling
def spin_sector(n_sites, n_electrons):
    states = [sum(1 << i for i in occupied)
              for occupied in combinations(range(n_sites), n_electrons)]
    index = {state: k for k, state in enumerate(states)}
    rows, columns, values = [], [], []
    for k, state in enumerate(states):
        for i in range(n_sites - 1):
            if (state >> i & 1) != (state >> (i + 1) & 1):
                rows.append(index[state ^ (3 << i)])
                columns.append(k)
                values.append(v if i % 2 == 0 else w)
    hopping = sparse.csr_matrix((values, (rows, columns)),
                                shape=(len(states), len(states)))
    occupation = np.array([[state >> i & 1 for i in range(n_sites)]
                           for state in states], dtype=float)
    return hopping, occupation


small_sites = 9
hop_up, occ_up = spin_sector(small_sites, 5)
hop_down, occ_down = spin_sector(small_sites, 4)
kinetic = (sparse.kron(hop_up, sparse.identity(len(occ_down)))
           + sparse.kron(sparse.identity(len(occ_up)), hop_down)).tocsr()
double_occupation = (occ_up @ occ_down.T).ravel()


def first_site_spin(repulsion):
    matrix = kinetic + sparse.diags(repulsion * double_occupation)
    start = np.random.default_rng(1).normal(size=matrix.shape[0])
    ground = eigsh(matrix.tocsr(), k=1, which="SA", v0=start)[1][:, 0]
    probability = ground.reshape(len(occ_up), len(occ_down)) ** 2
    up = probability.sum(axis=1) @ occ_up[:, 0]
    down = probability.sum(axis=0) @ occ_down[:, 0]
    return up - down


spin_free = first_site_spin(0.0)
spin_repelled = first_site_spin(U)
assert abs(spin_free - (1 - r**2) / (1 - r**10)) < 1e-7

print(f"weaker end bond v: {v:.2f} eV")
print(f"stronger bond w: {w:.2f} eV")
print(f"cell length: {cell_nm:.3f} nm")
print(f"amplitude ratio r = -v/w: {r:.4f}")
print(f"band gap 2(w-v): {2*(w-v):.2f} eV")
print(f"levels in gap, weak end bond: {in_gap}")
print(f"levels in gap, strong end bonds: {strong_end_count}")
print(f"first-site weight, formula: {Z:.6f}")
print(f"first-site weight, diagonalization: {psi[0]**2:.6f}")
print(f"first-site weight, Green function pole: {pole_weak:.6f}")
print(f"pole weight with bonds exchanged: {abs(pole_strong):.6f}")
for n in range(4):
    print(f"weight on site A{n+1}: {psi[2*n]**2:.4f}")
print(f"density decay length: {decay_nm:.3f} nm")
print(f"end-site weight left in bands: {band_weight:.6f}")
print(f"bare contact width: {bare_width:.3f} eV")
print(f"midgap level width from contact: {contact_width:.5f} eV")
print(f"lowest-order contact width: {Z*bare_width:.5f} eV")
print(f"finite chain length: {cells} cells")
print(f"finite-chain level, diagonalization: +/-{pair_energy:.6f} eV")
print(f"finite-chain level, formula: +/-{pair_formula:.6f} eV")
print(f"first-site weight of each mixed state: {pair_weight:.4f}")
print(f"second-neighbour hopping t2: {t2:.2f} eV")
print(f"level with t2: {t2_energy:.4f} eV")
print(f"first-order level with t2: {-2*t2*v/w:.4f} eV")
print(f"first-site weight with t2: {t2_state[0]**2:.4f}")
print(f"end-site energy shift: {end_shift:.2f} eV")
print(f"level with end shift: {shift_energy:.4f} eV")
print(f"first-order level with end shift: {Z*end_shift:.4f} eV")
print(f"first-site weight with end shift: {shift_state[0]**2:.4f}")
print(f"first bond scaled by: {bond_factor:.2f}")
print(f"first-site weight with scaled bond: {bond_state[0]**2:.4f}")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {thermal:.4f} eV")
print(f"half gap over thermal energy: {(w-v)/thermal:.1f}")
print(f"on-site repulsion U: {U:.1f} eV")
print(f"first-order double-occupation cost: {double_cost:.3f} eV")
print(f"interacting chain length: {small_sites} sites")
print(f"its first-site spin density, U = 0: {spin_free:.4f}")
print(f"its first-site spin density, with U: {spin_repelled:.4f}")
print("no test failed")
```

Printed output:

```
weaker end bond v: 2.15 eV
stronger bond w: 2.85 eV
cell length: 0.246 nm
amplitude ratio r = -v/w: -0.7544
band gap 2(w-v): 1.40 eV
levels in gap, weak end bond: 1
levels in gap, strong end bonds: 0
first-site weight, formula: 0.430902
first-site weight, diagonalization: 0.430902
first-site weight, Green function pole: 0.430902
pole weight with bonds exchanged: 0.000000
weight on site A1: 0.4309
weight on site A2: 0.2452
weight on site A3: 0.1396
weight on site A4: 0.0794
density decay length: 0.436 nm
end-site weight left in bands: 0.569098
bare contact width: 0.100 eV
midgap level width from contact: 0.04310 eV
lowest-order contact width: 0.04309 eV
finite chain length: 20 cells
finite-chain level, diagonalization: +/-0.004377 eV
finite-chain level, formula: +/-0.004376 eV
first-site weight of each mixed state: 0.2155
second-neighbour hopping t2: 0.10 eV
level with t2: -0.1509 eV
first-order level with t2: -0.1509 eV
first-site weight with t2: 0.4304
end-site energy shift: 0.20 eV
level with end shift: 0.0859 eV
first-order level with end shift: 0.0862 eV
first-site weight with end shift: 0.4273
first bond scaled by: 0.90
first-site weight with scaled bond: 0.4831
temperature: 300 K
thermal energy: 0.0259 eV
half gap over thermal energy: 27.1
on-site repulsion U: 4.0 eV
first-order double-occupation cost: 1.098 eV
interacting chain length: 9 sites
its first-site spin density, U = 0: 0.4583
its first-site spin density, with U: 0.6429
no test failed
```
